# The running electron mass in QED at leading-logarithmic order: a program that tests the result

```python
# Result under test (QED, MS-bar, d = 4 - 2 eps, hbar = c = 1, Euclidean momenta):
#   mu dm/dmu = -gamma_m m, gamma_m = 3 alpha/(2 pi); mu dalpha/dmu = 2 Nf alpha^2/(3 pi);
#   m(mu) ~ alpha(mu)^(-9/(4 Nf)) at leading-log order (-9/4 for one flavour).
# Symbols: S(p) = 1/(i g.p + m); D = delta/k^2 - (1-xi) k k/k^4; xi gauge parameter;
#   Sigma = e^2 Int g S(p+k) g D = a i g.p + b m; Lambda = -e^2 Int g S g_mu S g D;
#   Pi_mn = -e^2 Int tr[g_m S(k+q) g_n S(k)] = (q^2 delta - q q) Pi; M = pole mass;
#   L = ln(mu/mu0). A coefficient c of 1/K^4 at large loop momentum K means
#   c (alpha/2pi) ln K with a cutoff and a pole c alpha/(4 pi eps).
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction
from scipy import constants as sc
from scipy.special import roots_jacobi, expit, gamma as Gamma
from scipy.integrate import solve_ivp
pi = np.pi

def clifford(d):
    X = np.array([[0, 1], [1, 0]], complex); Y = np.array([[0, -1j], [1j, 0]])
    Z = np.diag([1.0 + 0j, -1.0]); out = []
    for j in range(d // 2):
        for s in (X, Y):
            mat = np.eye(1)
            for i in range(d // 2):
                mat = np.kron(mat, Z if i < j else (s if i == j else np.eye(2)))
            out.append(mat)
    return np.array(out)

for d in (2, 4, 6):
    gd = clifford(d)
    assert np.allclose(sum(x @ x for x in gd), d * np.eye(len(gd[0])))
    for y in gd:
        assert np.allclose(sum(x @ y @ x for x in gd), -(d - 2) * y)

# ---- large-K coefficients from explicit 4x4 matrices averaged over the 3-sphere
g = clifford(4); I4 = np.eye(4)
th = np.arange(1, 9) * pi / 9; c2, w2 = np.polynomial.legendre.leggauss(6)
ph = np.arange(12) * 2 * pi / 12
T, C, P = [v.ravel() for v in np.meshgrid(th, c2, ph, indexing="ij")]
W = (np.sin(th)[:, None, None] ** 2 * w2[None, :, None] * np.ones(12)).ravel(); W /= W.sum()
s2 = np.sqrt(1 - C ** 2)
nhat = np.stack([np.cos(T), np.sin(T) * C, np.sin(T) * s2 * np.cos(P), np.sin(T) * s2 * np.sin(P)], 1)
K = 400.0; k = K * nhat
slash = lambda v: np.einsum("...m,mab->...ab", v, g)
prop = lambda v, m: np.linalg.inv(1j * slash(v) + m * I4)

def photon_sandwich(mid, xi):
    ns = slash(nhat)
    val = sum(x @ mid @ x for x in g) - (1 - xi) * ns @ mid @ ns
    return K ** 2 * np.einsum("n,nab->ab", W, val)

p = np.array([0.7, -0.4, 0.5, 0.9]); pp = np.array([-0.3, 0.8, 0.2, 0.6]); m = 0.8
zm_list = []
for xi in (0.0, 1.0, 3.0):
    sig = photon_sandwich(prop(k + p, m), xi)
    cp = (np.trace(slash(p) @ sig) / (4j * p @ p)).real; cm = (np.trace(sig) / (4 * m)).real
    assert np.allclose(sig, cp * 1j * slash(p) + cm * m * I4, atol=1e-3)
    assert abs(cp - xi) < 1e-3 and abs(cm - 3 - xi) < 1e-3   # truncation is O(p^2/K^2)
    for x in g:
        lam = -photon_sandwich(prop(k + pp, m) @ x @ prop(k + p, m), xi)
        assert np.allclose(lam, cp * x, atol=1e-3)           # Z1 = Z2 poles, p != p'
    cv = (np.trace(g[3] @ lam) / 4).real
    zm_list.append(cm - cp)
    print(f"xi={xi:.0f}: coeff a {cp:.4f}, b {cm:.4f}, b-a {cm-cp:.4f}, vertex {cv:.4f}")

def loop(q, mass):
    A, B = prop(k + q, mass), prop(k, mass)
    return np.array([[-K ** 4 * np.einsum("n,naa->", W, x @ A @ y @ B).real for y in g] for x in g])
tens = p @ p * I4 - np.outer(p, p); dP = loop(p, m) - loop(0 * p, m)
cpi = np.trace(dP) / np.trace(tens)
assert np.allclose(dP, cpi * tens, atol=1e-3) and abs(cpi - 4 / 3) < 1e-3
assert np.allclose(loop(0 * p, m) - loop(0 * p, 0.0), 0, atol=1e-3)  # no m^2 ln K photon mass
landau_trace = sum((x @ x)[0, 0].real for x in g) - (slash(nhat[5]) @ slash(nhat[5]))[0, 0].real
print(f"coeff Pi {cpi:.4f}; Landau-gauge scalar factor {landau_trace:.4f}")

# ---- d-dimensional Feynman-parameter formulas (e = 1) against direct momentum quadrature
mp.mp.dps = 30
def param(d, p2, mass):
    d = mp.mpf(d); e = 2 - d / 2; pre = mp.gamma(e) / (4 * mp.pi) ** (d / 2); iv = [0, 0.5, 1]
    dl = lambda x: (x * ((mass ** 2 + p2) - x * p2)) ** (-e)
    return (pre * (d - 2) * mp.quad(lambda x: (1 - x) * dl(x), iv), pre * d * mp.quad(dl, iv),
            8 * pre * mp.quad(lambda x: x * (1 - x) * abs(mass ** 2 + x * (1 - x) * p2) ** (-e), iv))
def direct(d, pm, mass):
    c, w = roots_jacobi(40, (d - 3) / 2, (d - 3) / 2); w = w / w.sum(); h = 0.05
    kk = np.exp(np.arange(-60, 18, h))[:, None]
    meas = 2 * pi ** (d / 2) / Gamma(d / 2) / (2 * pi) ** d * h * kk[:, 0] ** d
    den = kk ** 2 + 2 * kk * pm * c + pm ** 2 + mass ** 2; d0 = kk ** 2 + mass ** 2
    fa = (d - 2) * (1 + kk * c / pm) / (den * kk ** 2); fb = d / (den * kk ** 2)
    fp = 4 * (((2 - d) * (kk ** 2 + kk * pm * c) - d * mass ** 2) / (den * d0)
              - ((2 - d) * kk ** 2 - d * mass ** 2) / d0 ** 2) / ((d - 1) * pm ** 2)
    return [meas @ (f @ w) for f in (fa, fb, fp)]
for d in (3.0, 2.6):
    fo, di = [float(v) for v in param(d, 1.3 ** 2, 0.9)], direct(d, 1.3, 0.9)
    assert np.allclose(fo, di, rtol=1e-5, atol=0)
    print(f"d={d}, p=1.3, m=0.9, e=1: a,b,Pi formula " + " ".join(f"{v:.6f}" for v in fo))
    print(f"d={d}, p=1.3, m=0.9, e=1: a,b,Pi direct  " + " ".join(f"{v:.6f}" for v in di))

eps = mp.mpf("1e-8")
def msbar(p2, mass, mu):   # a, b, Pi in units alpha/(4 pi), poles included
    f = (4 * mp.pi) ** 2 * (mu ** 2 * mp.exp(mp.euler) / (4 * mp.pi)) ** eps
    return [f * v for v in param(4 - 2 * eps, mp.mpf(p2), mp.mpf(mass))]
res = [float(eps * v) for v in msbar(1.7, 0.8, 1)]
assert np.allclose(res, [1, zm_list[1] + 1, cpi], atol=2e-3)
print("poles (alpha/4pi eps), Feynman gauge a,b,Pi: " + " ".join(f"{v:.5f}" for v in res))
for mu in (1, 7):
    a, b, _ = msbar(-1, 1, mu); fin = b - a - 3 / eps
    assert abs(fin - (4 + 3 * mp.log(mu ** 2))) < 1e-5
    pi0 = msbar(0, 1, mu)[2] - 4 / (3 * eps)
    assert abs(pi0 - 4 * mp.log(mu ** 2) / 3) < 1e-5
    print(f"mu/m={mu}: on-shell b-a {float(fin):.5f}, Pi(0) {abs(float(pi0)):.5f} (alpha/4pi)")
for pm in (10 ** 3, 10 ** 5):
    a, b, _ = msbar(pm ** 2, 1, pm); fin = b - a - 3 / eps
    assert abs(fin - 5) < 1e-3
    print(f"mu=p, p/m={pm:.0e}: finite b-a {float(fin):.4f} (alpha/4pi)")

# ---- beta and gamma_m from mu-independence of bare parameters, measured coefficients
al, ep, b1, g1 = sp.symbols("alpha epsilon b1 g1")
rat = lambda v: sp.Rational(str(Fraction(float(v)).limit_denominator(12)))
Zm = 1 - rat(zm_list[2]) * al / (4 * sp.pi * ep); Z3 = 1 - rat(cpi) * al / (4 * sp.pi * ep)
beta_d = -2 * ep / sp.diff(sp.log(al / Z3), al)
beta = sp.expand(sp.series(sp.simplify(beta_d), al, 0, 3).removeO() + 2 * ep * al)
gam = sp.expand(sp.series(sp.simplify(beta_d * sp.diff(sp.log(Zm), al)), al, 0, 2).removeO())
assert sp.simplify(beta - 2 * al ** 2 / (3 * sp.pi)) == 0
assert sp.simplify(gam - 3 * al / (2 * sp.pi)) == 0
expo = sp.simplify(-gam * al / beta); assert expo == sp.Rational(-9, 4)
print("beta =", beta, "; gamma_m =", gam, "; exponent =", expo)
f = sp.Integer(1); lead = []
for n in range(1, 6):   # Taylor series in L with arbitrary two-loop terms b1, g1
    f = sp.expand((beta + b1 * al ** 3) * sp.diff(f, al) - (gam + g1 * al ** 2) * f)
    cn = f.coeff(al, n) / sp.factorial(n)
    assert all(f.coeff(al, j) == 0 for j in range(n))
    assert sp.simplify(cn - sp.binomial(sp.Rational(9, 4), n) * (-2 / (3 * sp.pi)) ** n) == 0
    lead.append(sp.simplify(cn * sp.pi ** n))
print("coefficients of (alpha L/pi)^n, n=1..5:", lead)

# ---- Landau-gauge ladder equation with bubble-dressed photon (m = 1, t = ln p^2)
xg, wg = np.polynomial.legendre.leggauss(100); xg = (xg + 1) / 2; wg = wg / 2
tt = np.arange(-60, 260, 0.05)
Ft = np.logaddexp(0, tt[:, None] + np.log(xg * (1 - xg))) @ (6 * wg * xg * (1 - xg))
assert abs(np.interp(100.0, tt, Ft) - (100 - 5 / 3)) < 1e-5
print(f"asymptotic offset of bubble logarithm {np.interp(100.0, tt, Ft) - 100:.5f}")
u, wu = np.polynomial.legendre.leggauss(40); u = (u + 1) / 2; tq = pi * u ** 2
wt = (2 / pi) * np.sin(tq) ** 2 * 2 * pi * u * wu / 2
def ladder(a0, nf, tmax, h=0.25, band=48):
    aeff = lambda t: a0 / (1 - nf * a0 / (3 * pi) * np.interp(t, tt, Ft))
    t = np.arange(-12, tmax, h); n = len(t); r = np.exp(-h * np.arange(band + 1) / 2)[:, None]
    rel = (1 - r) ** 2 + 4 * r * np.sin(tq / 2) ** 2        # q^2 / max(p^2, l^2)
    assert np.allclose((1 / rel) @ wt, 1, atol=1e-7)
    G = (aeff(t[:, None, None] + np.log(rel)) / rel) @ wt
    i, j = np.indices((n, n)); mx = np.maximum(i, j); df = abs(i - j)
    ang = np.where(df <= band, G[mx, np.minimum(df, band)], aeff(t)[mx])
    w = np.full(n, h); w[[0, -1]] = h / 2
    ker = landau_trace / (4 * pi) * ang * np.exp(t[j] - t[mx]) * (expit(t) * w)[None, :]
    return t, aeff(t), np.linalg.solve(np.eye(n) - ker, np.ones(n))
t, _, Mf = ladder(0.3, 0, 60); i1, i2 = np.searchsorted(t, [20, 40])
s_num = -np.log(Mf[i2] / Mf[i1]) / (t[i2] - t[i1]); s_th = (1 - np.sqrt(1 - 0.9 / pi)) / 2
assert abs(s_num / s_th - 1) < 2e-3     # trapezoid error of order alpha h^2
print(f"ladder Nf=0, alpha=0.3: s numeric {s_num:.5f}, formula {s_th:.5f}")
for nf in (1, 2):
    E = []
    for a0 in (0.04, 0.02):
        t, ae, Mf = ladder(a0, nf, 1.5 * pi / (nf * a0) + 5 / 3)
        i1, i2 = np.searchsorted(ae, [1.2 * a0, 1.8 * a0])
        E.append(np.log(Mf[i2] / Mf[i1]) / np.log(ae[i2] / ae[i1]))
    ext = 2 * E[1] - E[0]
    assert abs(ext + 9 / (4 * nf)) < 3e-3   # remainder is second order in alpha
    if nf == 1:
        assert 1.7 < (E[0] + 2.25) / (E[1] + 2.25) < 2.3
    print(f"ladder Nf={nf}: exponent {E[0]:.4f} (alpha=0.04), {E[1]:.4f} (0.02), {ext:.4f} (->0)")

# ---- worked example: electron-only QED from mu0 = M_e
a0 = sc.alpha; Me = sc.physical_constants["electron mass energy equivalent in MeV"][0]
m0 = Me * (1 - a0 / pi)
print(f"1/alpha = {1/a0:.6f}; M_e = {Me:.8f} MeV; alpha/pi = {a0/pi:.7f}")
print(f"gamma_m(mu0) = {1.5*a0/pi:.7f}; 2 alpha/(3 pi) = {2*a0/(3*pi):.7f}")
print(f"m(M_e) = {m0:.6f} MeV = {m0/Me:.6f} a.u.; m alpha^(9/4) = {m0*a0**2.25:.6e} MeV")
rhs = lambda L, y: [2 * y[0] ** 2 / (3 * pi), -1.5 * y[0] / pi * y[1]]
for name, L in (("100 MeV", np.log(100 / Me)), ("1e100 M_e", 100 * np.log(10.0))):
    a1 = a0 / (1 - 2 * a0 * L / (3 * pi)); ratio = (a1 / a0) ** -2.25
    y = solve_ivp(rhs, [0, L], [a0, 1.0], rtol=1e-11, atol=1e-14).y[:, -1]
    assert abs(y[0] / a1 - 1) < 1e-8 and abs(y[1] / ratio - 1) < 1e-8
    x = a0 * L / pi; o1 = 1 + float(lead[0]) * x; o2 = o1 + float(lead[1]) * x ** 2
    print(f"mu={name}: L = {L:.5f}, alpha L/pi = {x:.6f}")
    print(f"  1/alpha(mu) = {1/a1:.4f}, alpha(mu)/alpha0 = {a1/a0:.6f}")
    print(f"  m(mu)/m0: resummed {ratio:.6f}, ODE {y[1]:.6f}")
    print(f"  first order {o1:.6f}, second order {o2:.6f}, frozen alpha {np.exp(-1.5*x):.6f}")
    print(f"  m(mu) = {m0*ratio:.6f} MeV = {m0*ratio/Me:.6f} a.u.")
    print(f"  m alpha^(9/4) from ODE = {m0*y[1]*y[0]**2.25:.6e} MeV")
    print(f"  scale of next-to-leading logs (alpha(mu)-alpha0)/pi = {(a1-a0)/pi:.2e}")
print(f"Landau pole: L = {1.5*pi/a0:.2f}, log10(mu/M_e) = {1.5*pi/a0/np.log(10):.2f}")
print("OK")
```

It prints:

```
xi=0: coeff a 0.0000, b 3.0000, b-a 3.0000, vertex 0.0000
xi=1: coeff a 1.0000, b 4.0000, b-a 3.0000, vertex 1.0000
xi=3: coeff a 3.0000, b 6.0000, b-a 3.0000, vertex 3.0000
coeff Pi 1.3333; Landau-gauge scalar factor 3.0000
d=3.0, p=1.3, m=0.9, e=1: a,b,Pi formula 0.036573 0.177259 0.049641
d=3.0, p=1.3, m=0.9, e=1: a,b,Pi direct  0.036573 0.177259 0.049641
d=2.6, p=1.3, m=0.9, e=1: a,b,Pi formula 0.042431 0.259289 0.058759
d=2.6, p=1.3, m=0.9, e=1: a,b,Pi direct  0.042431 0.259289 0.058759
poles (alpha/4pi eps), Feynman gauge a,b,Pi: 1.00000 4.00000 1.33333
mu/m=1: on-shell b-a 4.00000, Pi(0) 0.00000 (alpha/4pi)
mu/m=7: on-shell b-a 15.67546, Pi(0) 5.18909 (alpha/4pi)
mu=p, p/m=1e+03: finite b-a 4.9999 (alpha/4pi)
mu=p, p/m=1e+05: finite b-a 5.0000 (alpha/4pi)
beta = 2*alpha**2/(3*pi) ; gamma_m = 3*alpha/(2*pi) ; exponent = -9/4
coefficients of (alpha L/pi)^n, n=1..5: [-3/2, 5/8, -5/144, -5/1152, -7/6912]
asymptotic offset of bubble logarithm -1.66667
ladder Nf=0, alpha=0.3: s numeric 0.07768, formula 0.07765
ladder Nf=1: exponent -2.2681 (alpha=0.04), -2.2590 (0.02), -2.2499 (->0)
ladder Nf=2: exponent -1.1268 (alpha=0.04), -1.1259 (0.02), -1.1250 (->0)
1/alpha = 137.035999; M_e = 0.51099895 MeV; alpha/pi = 0.0023228
gamma_m(mu0) = 0.0034842; 2 alpha/(3 pi) = 0.0015485
m(M_e) = 0.509812 MeV = 0.997677 a.u.; m alpha^(9/4) = 7.934728e-06 MeV
mu=100 MeV: L = 5.27656, alpha L/pi = 0.012256
  1/alpha(mu) = 135.9163, alpha(mu)/alpha0 = 1.008238
  m(mu)/m0: resummed 0.981709, ODE 0.981709
  first order 0.981615, second order 0.981709, frozen alpha 0.981783
  m(mu) = 0.500487 MeV = 0.979429 a.u.
  m alpha^(9/4) from ODE = 7.934728e-06 MeV
  scale of next-to-leading logs (alpha(mu)-alpha0)/pi = 1.91e-05
mu=1e100 M_e: L = 230.25851, alpha L/pi = 0.534849
  1/alpha(mu) = 88.1736, alpha(mu)/alpha0 = 1.554161
  m(mu)/m0: resummed 0.370795, ODE 0.370795
  first order 0.197727, second order 0.376516, frozen alpha 0.448309
  m(mu) = 0.189036 MeV = 0.369934 a.u.
  m alpha^(9/4) from ODE = 7.934728e-06 MeV
  scale of next-to-leading logs (alpha(mu)-alpha0)/pi = 1.29e-03
Landau pole: L = 645.77, log10(mu/M_e) = 280.45
OK
```
